# Quantum Transmitting Boundary Equations for a Tight-Binding Channel

A ballistic channel calculation can solve for blocks of a Green function, or for one scattering state for each wave that the contacts send in. The second choice needs one sparse factorization per energy and one right-hand side per incoming mode. It requires the boundary terms that replace the infinite leads and the vector that injects each mode.

## Lead modes and their direction

Cut the channel into cells with $n$ orthonormal orbitals each. Cells $j\le 0$ and $j\ge N+1$ belong to perfect leads, with cell block $h=h^\dagger$ and coupling $t=\langle j|H|j+1\rangle$. Cells $1,\dots,N$ may have any Hermitian Hamiltonian coupling neighbouring cells. Electrons are independent, in a fixed potential. In a lead,

$$(E-h)\psi_j-t^\dagger\psi_{j-1}-t\psi_{j+1}=0. \tag{1}$$

Inserting $\psi_j=\lambda^j u$ and dividing by $\lambda^j$ gives

$$(E-h-\lambda t-\lambda^{-1}t^\dagger)u=0. \tag{2}$$

Multiplication by $\lambda$ makes this quadratic in $\lambda$. With $\lambda u$ as a second unknown it becomes linear:

$$\begin{pmatrix}0&1\\-t^\dagger&E-h\end{pmatrix}\begin{pmatrix}u\\\lambda u\end{pmatrix}=\lambda\begin{pmatrix}1&0\\0&t\end{pmatrix}\begin{pmatrix}u\\\lambda u\end{pmatrix}. \tag{3}$$

Modes with $|\lambda|\ne1$ are evanescent. For $|\lambda|=1$ the direction must come from the current. From $i\hbar\dot\psi=H\psi$,

$$\frac{d}{dt}\|\psi_j\|^2=\frac2\hbar\,\mathrm{Im}\,\psi_j^\dagger(H\psi)_j .$$

(Here $d/dt$ is the time derivative.) The term containing $t\psi_{j+1}$ is the gain from the right, so the rightward current is minus that term. For a normalized mode, $\hbar$ times this current is

$$\nu=-2\,\mathrm{Im}(\lambda u^\dagger t u)=\frac{dE}{d\theta}=\frac{\hbar v}{L},\qquad \lambda=e^{i\theta}, \tag{4}$$

where $L$ is the cell length. The second equality follows by differentiating $E=u^\dagger(h+\lambda t+\lambda^*t^\dagger)u$: the derivatives of the normalized eigenvector cancel, leaving $u^\dagger(i\lambda t-i\lambda^*t^\dagger)u$.

The adjoint of (2) shows that $1/\lambda^*$ is a solution whenever $\lambda$ is, so evanescent modes come in pairs, one decaying to each side. Each band is periodic in $\theta$ and, away from band edges, crosses $E$ upward as often as downward. Right- and left-moving modes are therefore equal in number, $M$ each.

The coupling $t$ may be singular, with rank $r<n$. I assume the generic case of $2r$ finite nonzero $\lambda$ whose doubled eigenvectors in (3) are independent, hence $r$ outgoing modes per lead. The missing $n-r$ vectors for the left lead satisfy $tw=0$. Setting $\psi_0=w$ and $\psi_j=0$ for $j<0$ satisfies (1) at every $j\le-1$, because $\psi_0$ enters there through $tw$ alone. Such a vector does not leak into the lead. On the right the corresponding condition is $t^\dagger w=0$.

## Eliminating the leads

Collect the outgoing vectors of the left lead (left-moving, $|\lambda|>1$, and non-leaking) as columns of $U_L$. Those of the right lead (right-moving, $|\lambda|<1$, and non-leaking) form $U_R$. One step into the lead multiplies a left-lead mode by $\lambda^{-1}$ and a right-lead mode by $\lambda$, while a non-leaking vector is multiplied by zero:

$$F_L=U_L\,\mathrm{diag}(\lambda^{-1},0)\,U_L^{-1},\qquad F_R=U_R\,\mathrm{diag}(\lambda,0)\,U_R^{-1}. \tag{5}$$

The inverses exist unless some combination of outgoing waves vanishes on the boundary cell without vanishing beyond it. That combination would be an outgoing state of the lead cut off at that cell. At energy $E+i0^+$ it would decay into the lead and be a normalizable state with complex energy, which a Hermitian Hamiltonian forbids. At real $E$ it can occur at the energy of a state bound to the lead's end.

Now let mode $m$ arrive from the left with unit amplitude. On cell 0 the outgoing part is $\psi_0-u_m$, and therefore

$$\psi_{-1}=\lambda_m^{-1}u_m+F_L(\psi_0-u_m). \tag{6}$$

The equation of cell 0 is $(E-h)\psi_0-t^\dagger\psi_{-1}-H_{01}\psi_1=0$. Inserting (6) and moving the known terms to the right gives

$$(E-h-t^\dagger F_L)\psi_0-H_{01}\psi_1=t^\dagger(\lambda_m^{-1}-F_L)u_m. \tag{7}$$

On the right there is only an outgoing wave, $\psi_{N+2}=F_R\psi_{N+1}$, so

$$(E-h-tF_R)\psi_{N+1}-H_{N+1,N}\psi_N=0. \tag{8}$$

Together with the unchanged equations of cells $1$ to $N$, these form the finite system

$$\boxed{(E-H-\Sigma_L-\Sigma_R)\psi=b_m,\quad \Sigma_L=t^\dagger F_L,\quad \Sigma_R=tF_R,\quad b_m=t^\dagger(\lambda_m^{-1}-F_L)u_m} \tag{9}$$

Here $H$ is restricted to cells $0,\dots,N+1$; $\Sigma_L$ and $b_m$ act on cell 0, and $\Sigma_R$ on cell $N+1$. For a left-moving mode injected from the right, with unit amplitude on cell $N+1$, the same replacement starts from $\psi_{N+2}=\lambda_mu_m+F_R(\psi_{N+1}-u_m)$ and gives

$$b_m=t(\lambda_m-F_R)u_m\quad\text{on cell }N+1. \tag{10}$$

The self-energy agrees with the Green-function one. Equation (1) at cell $-1$, for an arbitrary outgoing wave, reads $(E-h)F_L-t^\dagger F_L^2-t=0$. Factoring out $F_L$ on the right,

$$F_L=g_Lt,\qquad g_L=(E-h-t^\dagger F_L)^{-1},\qquad \Sigma_L=t^\dagger g_Lt. \tag{11}$$

The matrix $g_L$ is the Green function on the last cell of the isolated lead, since $t^\dagger F_L$ accounts for all cells behind it. An end state gives $g_L$ a pole, and $\Sigma_L$ diverges there if $t$ couples to that state.

## A shorter form of the injection vector

For two solutions $\varphi,\psi$ at the same real energy define

$$W_j(\varphi,\psi)=i\left(\varphi_{j-1}^\dagger t\psi_j-\varphi_j^\dagger t^\dagger\psi_{j-1}\right). \tag{12}$$

For $\varphi=\psi$ this is $\hbar$ times the rightward current. Multiply (1) for $\psi$ by $\varphi_j^\dagger$ and subtract the adjoint of (1) for $\varphi$ multiplied by $\psi_j$. The terms in $E-h$ cancel, leaving $W_{j+1}=W_j$. For two modes, however, $W$ changes by $\lambda_p^*\lambda_q$ per cell. Hence

$$W(p,q)=0\quad\text{unless}\quad\lambda_p^*\lambda_q=1. \tag{13}$$

Distinct propagating modes are therefore flux-orthogonal, and a propagating mode has no cross flux with an evanescent one. Its cross flux with a non-leaking vector also vanishes, because $W_j=0$ deeper in the lead. If several propagating modes share one $\lambda$, $W$ must first be diagonalized among them.

Take $\varphi$ as incoming mode $m$ and $\psi$ as the outgoing wave with arbitrary $\psi_0=w$, $\psi_{-1}=F_Lw$. Their $W_0$ vanishes for every $w$:

$$(\lambda_m^{-1})^*u_m^\dagger t=u_m^\dagger t^\dagger F_L
\quad\Longrightarrow\quad \lambda_m^{-1}t^\dagger u_m=F_L^\dagger t\,u_m. \tag{14}$$

Substitution in (9) gives $b_m=(F_L^\dagger t-t^\dagger F_L)u_m=(\Sigma_L^\dagger-\Sigma_L)u_m$, or

$$b_m=i\Gamma_Lu_m,\qquad\Gamma_L=i(\Sigma_L-\Sigma_L^\dagger). \tag{15}$$

The same vectors rebuild $\Gamma_L$. For an outgoing wave, (12) gives $w^\dagger\Gamma_Lw=-W_0(w,w)$, the leftward current times $\hbar$. It is nonnegative, and only the $M$ propagating components contribute, so $\Gamma_L$ has rank $M$. Next subtract from incoming mode $n$ the outgoing wave that equals $u_n$ on cell 0. The difference $\chi$ has $\chi_0=0$ and $t^\dagger\chi_{-1}=b_n$. By (13), the subtracted wave does not contribute to $W(m,\chi)$, so

$$\nu_m\delta_{mn}=W_0(m,\chi)=-iu_m^\dagger b_n=u_m^\dagger\Gamma_Lu_n. \tag{16}$$

Thus the $M$ vectors $\Gamma_L^{1/2}u_m/\sqrt{\nu_m}$ are orthonormal and fill the $M$-dimensional range of $\Gamma_L$. Their projectors sum to the identity on that range. Multiplying this sum by $\Gamma_L^{1/2}$ from both sides gives

$$\Gamma_L=\sum_m\frac{b_mb_m^\dagger}{\nu_m}. \tag{17}$$

## Transmission, and when the system is singular

The outgoing amplitudes follow from

$$U_R\tau=\psi_{N+1},\qquad U_L\rho=\psi_0-u_m. \tag{18}$$

Flux-orthogonality removes interference between modes in the total current, so the probabilities are

$$T_{qm}=|\tau_q|^2\frac{\nu_q}{\nu_m},\qquad R_{qm}=|\rho_q|^2\frac{|\nu_q|}{\nu_m},\qquad \sum_q(T_{qm}+R_{qm})=1. \tag{19}$$

The sum is current conservation, over propagating $q$. The velocity ratio is needed because the $u_q$ have unit norm, not unit flux.

Let $G$ be the inverse of the matrix in (9), so that $\psi_{N+1}=G_{N+1,0}b_m$. The current entering the right lead, times $\hbar$, is $\psi_{N+1}^\dagger\Gamma_R\psi_{N+1}$. Dividing by $\nu_m$, summing over $m$ and using (17),

$$T=\sum_{qm}T_{qm}=\mathrm{Tr}\left(\Gamma_RG_{N+1,0}\Gamma_LG_{N+1,0}^\dagger\right). \tag{20}$$

The two methods thus give the same total; the scattering states also resolve it by mode.

If (9) with $b_m=0$ had a nonzero solution, that solution would contain outgoing waves only. Current conservation would remove all its propagating parts, leaving a state bound in the channel at energy $E$. The system is singular in that case. Band edges are a separate difficulty: there $\nu\to0$ and an incoming and an outgoing mode merge, so the two can no longer be told apart. The matrix itself may stay regular, as it does in the chain below when $V\neq0$.

**One defect in a simple chain.** Let $h=0$, $t=-\tau_0$ and $E=-2\tau_0\cos\theta$ with $0<\theta<\pi$. The incoming factor is $e^{i\theta}$ and the outgoing left mode has $\lambda^{-1}=e^{i\theta}$. Therefore

$$\Sigma_L=\Sigma_R=-\tau_0e^{i\theta},\qquad b=-\tau_0(e^{-i\theta}-e^{i\theta})=2i\tau_0\sin\theta=i\nu. \tag{21}$$

Put a site energy $V$ on the middle one of three cells. Since $E-\Sigma=-\tau_0e^{-i\theta}$, the end equations give $\psi_2=e^{i\theta}\psi_1$ and $\psi_0=e^{i\theta}(\psi_1-b/\tau_0)$. The middle equation, $(E-V)\psi_1+\tau_0(\psi_0+\psi_2)=0$, becomes

$$(i\nu-V)\psi_1=i\nu e^{i\theta},\qquad T=|\psi_2|^2=\frac{\nu^2}{\nu^2+V^2}. \tag{22}$$

For $\tau_0=1$, $\theta=0.9$ and $V=0.7$, $\nu=2\sin0.9=1.567$ and $T=2.454/(2.454+0.490)=0.8336$, the value obtained from the matrix solution. At fixed $V\neq0$ the transmission vanishes as $\nu^2$ at a band edge; with $V=0$ it is one throughout the band.

A random complex lead with four orbitals per cell and singular $t$ tests the general case. The channel has six cells, with random site energies in the inner four. Equation (9) gives $T=0.868874$. Equation (20), with self-energies built separately by repeated cell doubling at a small imaginary energy, gives $0.868873$.

## A ribbon with two incoming modes

Consider an armchair ribbon of a honeycomb lattice with site energies $\pm0.9$ eV on its two sublattices and nearest-neighbour hopping of magnitude 1.25 eV. The lattice constant is 0.32 nm. Nineteen dimer lines give a width of 2.88 nm and 38 orbitals per cell of length 0.5543 nm. The coupling has rank 9, so each outgoing basis contains 9 modes and $38-9=29$ non-leaking vectors.

The computed region has 24 cells, 13.30 nm in all. A Gaussian gate barrier, uniform across the ribbon, has height 0.05 eV and standard deviation 1.5 nm. A repulsive Gaussian defect of height 0.10 eV and standard deviation 0.5 nm sits midway along the channel, a quarter of the width from one edge. Both potentials are set to zero in the first and last cells.

Electrons enter at $E=0.97$ eV above midgap. The lowest subbands start at 0.9073, 0.9264 and 1.0188 eV, so two modes propagate. For the first, $\nu_1=0.2084$ eV and

$$v_1=\frac{\nu_1L}{\hbar}=\frac{0.2084\ \mathrm{eV}\times0.5543\ \mathrm{nm}}{\hbar}=1.755\times10^5\ \mathrm{m/s}. \tag{23}$$

Its injection vector has norm 0.3002 eV. This exceeds $\nu_1$, as it may: (16) fixes $u_1^\dagger\Gamma_Lu_1=\nu_1$, which is only the component of $\Gamma_Lu_1$ along $u_1$. For mode 2, $\nu_2=0.1998$ eV and the norm is 0.2878 eV.

The matrix has $24\times38=912$ unknowns and 3678 nonzero entries, or 0.442 percent of a full matrix. (The numerical output lists 3954, because rounding leaves tiny spurious entries in the self-energies.) Two right-hand sides describe all injection from the left. The probabilities are:

| Incoming mode | $T$ into 1, 2 | $R$ into 1, 2 |
|---|---|---|
| 1 | 0.4239, 0.0290 | 0.5110, 0.0361 |
| 2 | 0.0329, 0.1583 | 0.0361, 0.7728 |

Each row sums to one within rounding. The total is $T=0.644$, and injection from the right gives the same total. With the gate barrier alone, modes 1 and 2 transmit 0.857 and 0.424 and do not mix. Adding the defect at fixed energy and barrier halves the total from 1.280 and produces the off-diagonal entries.

The two off-diagonal reflections are equal because $H$ is real. Complex conjugation turns a scattering state into another solution with incoming and outgoing waves exchanged. For flux-normalized modes with matched phases this means $S^{-1}=S^*$; unitarity, $S^{-1}=S^\dagger$, then makes $S$ symmetric. Symmetry relates transmission from 1 to 2 to the reverse process from the other lead, so the two off-diagonal transmissions in the table need not agree.

An end-state pole is visible in this ribbon. At 0.1 meV above $E=0.9$ eV the Frobenius norm of $\Sigma_R$ is $7.618\times10^4$ eV, and at 0.01 meV it is ten times larger, as a simple pole requires. Six degenerate end states on the $+0.9$ eV sublattice share this pole, one for each transverse index $p=1,\dots,6$ with $2\cos(p\pi/20)>1$; $\Sigma_L$ stays finite here and has its pole at $-0.9$ eV. This energy lies below the lowest conduction subband, where no wave is injected, so the scattering system is never solved at the pole itself.

## Conductance and the real material

With spin degeneracy, the zero-temperature linear conductance is $(2e^2/h)T=77.48\times0.644=49.9\ \mu$S. At 300 K, with the Fermi level held at 0.97 eV, $T(E)$ is averaged with weight $-\partial f/\partial E$, where $f$ is the Fermi function. The average is 0.775, giving 60.0 $\mu$S. Since the weight is symmetric about the Fermi level, the gain in transmission above it outweighs the loss below. The single-energy transmission is 17 percent below the thermal average.

The lattice constant is close to that of monolayer MoS$_2$, and the gap is near its optical gap. The gap for separate electrons and holes, which is the relevant one for transport, is larger by the exciton binding energy. The lowest subband mass, 0.635 electron masses, is somewhat above a rough typical 0.5, and the ribbon is only 2.88 nm wide. The edges of a real ribbon can also add states inside the gap, which this model with one orbital per site omits. Ballistic motion is a doubtful assumption at room temperature. A rough mobility $\mu$ of 50 cm²/Vs, with this subband mass $m$ and the speed in (23), gives a mean free path $v_1m\mu/e$ of about 3 nm. In one dimension the mean distance between reversals is twice this, about 6 nm, because each reversal changes the momentum by twice its value. Without barrier or defect, an electron would cross the channel with probability $6/(6+13)\approx0.32$. (The numerical output lists 0.19 for this factor, because it omits the doubling.) Multiplying 60 $\mu$S by this factor would give 19 $\mu$S, but a product ignores electrons that bounce between barrier and phonon scatterers and still get through. Incoherent scatterers add as resistances. With about 1.96 open modes in the thermal window, the coherent transmission per mode is $0.775/1.96\approx0.40$, and $1/T\approx1/0.40+13/6$ gives $T\approx0.22$ per mode, or roughly 33 $\mu$S. This is still crude, since both modes and all energies are given one mean free path.

The fixed potential is also doubtful. A Fermi level at 0.97 eV puts about 1.15 electrons per nm in the leads, or $4\times10^{13}$ cm$^{-2}$ over the ribbon width and some 15 electrons in a channel of this length. A parallel-plate gate with $\epsilon_r=4$ would need about 18 MV/cm to induce this density, above the roughly 10 MV/cm breakdown field of SiO$_2$, so it calls for a high-permittivity dielectric, ionic gating or chemical doping. One electron's charging energy, estimated as $e^2/(4\pi\epsilon_0\epsilon_rW)$ with rough $\epsilon_r=4$ and $W$ the ribbon width, is about 0.1 eV, larger than the gate barrier. A device calculation must therefore make potential and charge consistent. Two other changes to the model alter the total little at this one energy. A rigid 3 meV splitting between the two spins, as from a magnetic field acting on the spins alone (about 26 T for $g=2$, with orbital effects ignored), gives $T=0.599$ and 0.690, with mean 0.644. This does not represent the spin-orbit splitting of MoS$_2$, which has opposite sign in the two valleys and preserves time reversal. If that coupling conserves the spin component normal to the layer, the two spins have equal total transmission. Changing the hopping so that the mass becomes 0.501, with the injection energy held fixed relative to the lowest subband edge, gives 0.643. These near agreements were found at a single energy and do not show that spin splitting or mass is unimportant in general. The ballistic conductance is thus a coherent reference for this potential, not a forecast for a measured transistor. The remaining values are in the numerical output.

## Computed results

```
chain test: transmission past one defect site = 0.833583
random lead: incoming modes = 2, transmission = 0.868874
random lead: trace-formula transmission = 0.868873
random lead: largest self-energy deviation = 2.2e-06
lattice constant = 0.32 nm, half-gap = 0.9 eV, hopping = 1.25 eV
dimer lines = 19, width = 2.88 nm, orbitals per cell = 38
cell length = 0.5543 nm, cells = 24, length = 13.30 nm
rank of the cell coupling = 9
gate barrier = 0.05 eV, Gaussian sigma = 1.5 nm
defect = 0.1 eV, Gaussian sigma = 0.5 nm, y = 0.72 nm
lowest subband edges = 0.9073, 0.9264, 1.0188 eV
lowest subband mass = 0.635 electron masses
injection energy above midgap = 0.97 eV, incoming modes = 2
mode 1: k = 1.0428 1/nm, hbar v/L = 0.2084 eV
mode 1: velocity = 1.755e+05 m/s, injection vector norm = 0.3002 eV
mode 2: k = 0.7673 1/nm, hbar v/L = 0.1998 eV
mode 2: velocity = 1.683e+05 m/s, injection vector norm = 0.2878 eV
unknowns = 912, nonzero matrix entries = 3954
filled fraction of the matrix = 0.475 percent
largest residual of the continued state = 2.4e-15 eV
from mode 1: transmission into modes = 0.42391, 0.02902
from mode 1: reflection into modes = 0.51098, 0.03609
from mode 2: transmission into modes = 0.03285, 0.15831
from mode 2: reflection into modes = 0.03609, 0.77275
total transmission = 0.64408; from the right = 0.64408
gate barrier alone, transmission by mode = 0.85688, 0.42356
self-energy norm 0.1 meV above the end state = 7.618e+04 eV
self-energy norm 0.01 meV above the end state = 7.618e+05 eV
conductance quantum 2e^2/h = 77.481 uS
zero-temperature conductance = 49.90 uS
thermal energy at 300 K = 25.85 meV
thermally averaged transmission = 0.7748 (coarse grid 0.7748)
conductance at 300 K = 60.03 uS
rough mobility = 50 cm2/Vs, mean free path = 3.17 nm
rough phonon reduction factor = 0.19
rough relative permittivity = 4, one-electron charging = 0.125 eV
rough spin splitting = 3 meV, transmission = 0.5988 to 0.6896
mass changed to 0.501: transmission = 0.6434
largest field of the defect potential = 1.21 MV/cm
```
